# Surface Potential of a MOS Capacitor near Flat Band, part 2

A metal-oxide-semiconductor capacitor has a uniformly doped p-type body with acceptor density $N_A$ and permittivity $\varepsilon_s$. The problem is how its surface potential responds to the gate drive $V_G-V_{FB}$, where $V_G$ is the gate voltage and $V_{FB}$ its flat-band value, at which the potential is zero throughout the body.

The coordinate $x$ runs from the oxide interface into the body. The potential $\psi(x)$ is zero in the deep, neutral interior, and $\psi_s=\psi(0)$. The surface field $E_s$ is positive into the body. The elementary charge is $q$, the thermal voltage is $V_t=kT/q$, and $u=\psi_s/V_t$. The local hole density is $p$; the bulk hole and electron densities are $p_0$ and $n_0$. Capacitances are per area, with $C_{ox}$ that of the oxide.

The ideal model assumes Boltzmann carriers, fully ionized acceptors treated as a smooth charge, an ideally conducting gate and no interface traps that exchange charge with the body. Poisson's equation and the charge density are

$$\frac{d^2\psi}{dx^2}=-\frac{\rho}{\varepsilon_s},$$

$$\rho=q\left[p_0(e^{-\psi/V_t}-1)-n_0(e^{\psi/V_t}-1)\right].$$

The voltage balance, which does not rely on linearization, is $V_G-V_{FB}=\psi_s+\varepsilon_sE_s/C_{ox}$. The change of gate charge per area from flat band is $\Delta Q_G=\varepsilon_sE_s$.

For $|\psi|\ll V_t$ and a thick body, $E_s=\psi_s/L_D$ and $\psi_s=S(V_G-V_{FB})$, with $S=C_{ox}/(C_{ox}+C_s)$, $C_s=\varepsilon_s/L_D$ and the Debye length given by $L_D^2=\varepsilon_sV_t/[q(p_0+n_0)]$.

The silicon example has $N_A=1.0\times10^{17}\ \mathrm{cm^{-3}}$, 10 nm of SiO$_2$, $T=300$ K, relative permittivities 11.7 (silicon) and 3.9 (oxide), and $V_t=25.85$ mV. These give $L_D=12.93$ nm, $C_{ox}=0.345\ \mathrm{\mu F/cm^2}$, $C_s=0.801\ \mathrm{\mu F/cm^2}$ and $S=0.301$. A 10 mV drive gives $\psi_s=3.01$ mV in the linear law.

Part (g) now asks for the surface field without linearizing, and for the term in $\psi_s$ that is quadratic in the gate drive. Its solution follows.

**Solution.** Multiply Poisson's equation by $d\psi/dx$. The left side becomes a total derivative:

$$\frac{d}{dx}\left[\frac12\left(\frac{d\psi}{dx}\right)^2\right]=-\frac{\rho(\psi)}{\varepsilon_s}\frac{d\psi}{dx}.$$

Integrate from the surface to the deep interior, where both $\psi$ and its derivative vanish:

$$0-\frac{E_s^2}{2}=-\frac1{\varepsilon_s}\int_{\psi_s}^{0}\rho\,d\psi=\frac1{\varepsilon_s}\int_0^{\psi_s}\rho\,d\psi.$$

Hence $E_s^2=-(2/\varepsilon_s)\int_0^{\psi_s}\rho\,d\psi$. With $\psi=V_tw$ the integral is

$$\int_0^{\psi_s}\rho\,d\psi=qV_t\left[p_0(1-e^{-u}-u)-n_0(e^u-1-u)\right],$$

and the field obeys

$$E_s^2=\frac{2qV_t}{\varepsilon_s}\left[p_0(e^{-u}+u-1)+n_0(e^u-u-1)\right].$$

For small $u$ the two parentheses are $u^2/2-u^3/6$ and $u^2/2+u^3/6$, up to terms of order $u^4$. Define

$$\kappa=\frac{p_0-n_0}{p_0+n_0}.$$

The square bracket is then $\tfrac12(p_0+n_0)u^2(1-\kappa u/3)$. Since $q(p_0+n_0)/\varepsilon_s=V_t/L_D^2$,

$$E_s^2=\frac{V_t^2}{L_D^2}u^2\left[1-\frac{\kappa u}{3}+O(u^2)\right].$$

The field has the sign of $u$, because the potential decays monotonically into the body. The square root is therefore

$$E_s=\frac{V_t}{L_D}\left[u-\frac{\kappa u^2}{6}+O(u^3)\right].$$

Let $v=(V_G-V_{FB})/V_t$. Dividing the voltage balance by $V_t$ gives

$$v=u+\frac{C_s}{C_{ox}}\left(u-\frac{\kappa u^2}{6}\right)+O(u^3).$$

Multiply by $S$ and use $S(1+C_s/C_{ox})=1$ and $SC_s/C_{ox}=1-S$:

$$Sv=u-(1-S)\frac{\kappa u^2}{6}+O(u^3).$$

In the quadratic term $u$ may be replaced by its leading value $Sv$, which gives

$$u=Sv+\frac{\kappa(1-S)S^2}{6}v^2+O(v^3).$$

The correction starts at second order, so $S$ is the derivative of the full Poisson-Boltzmann solution at flat band. In a p-type body $\kappa>0$, and the correction is positive for either sign of the drive.

The reason lies in the differential capacitance of the body. Differentiating $E_s^2=-(2/\varepsilon_s)\int_0^{\psi_s}\rho\,d\psi$ gives

$$\varepsilon_s\frac{dE_s}{d\psi_s}=-\frac{\rho(\psi_s)}{E_s}.$$

A positive drive depletes holes. Before electrons become important, the charge density saturates near $-qp_0$ while $E_s$ keeps growing. The capacitance falls, and the surface potential follows the gate more closely. A negative drive accumulates holes: for $|u|\gg1$ the charge density grows as $e^{|u|}$ but the field as $e^{|u|/2}$, so the capacitance rises and the gate loses control of $\psi_s$. The flat-band slope therefore cannot be carried over to depletion, accumulation or inversion.

### (h) Comparison with the full equation

**Question.** How good is the straight line in the silicon example?

**Solution.** Here $\kappa=1$ to the digits used, and a 10 mV drive means $v=10/25.85=0.387$. The quadratic correction is

$$\Delta\psi_s=25.85\ \mathrm{mV}\times\frac{0.699\times0.301^2\times0.387^2}{6}=0.041\ \mathrm{mV}.$$

It raises the linear value from 3.012 to 3.053 mV. A numerical solution of the nonlinear boundary-value problem also gives 3.053 mV. The linear value is 1.35 % low relative to that solution.

At a drive of +50 mV the line gives 15.1 mV and the full solution 16.1 mV; at +100 mV the values are 30.1 and 34.5 mV. On the accumulation side, at −100 mV, the line gives −30.1 mV and the full solution −26.4 mV. Relative to the full solution, the magnitude is 13 % low at +100 mV and 14 % high at −100 mV.

At ±100 mV the quadratic term, which scales as the square of the drive, amounts to 4.1 mV. The actual differences between the full solution and the line are 4.3 mV at +100 mV and 3.7 mV at −100 mV. Their mean is close to the quadratic prediction, and their inequality comes from the odd orders beyond it.

### (i) Corrections to the capacitances

**Question.** Estimate separately the effects of operating temperature, interface traps, incomplete ionization, hole degeneracy and a polysilicon gate. The other settings stay fixed in each case.

**Solution.** *Temperature.* At fixed hole density $C_s\propto T^{-1/2}$. At 358 K the slope is 0.320, or 6.3 % above its value at 300 K. It refers to flat band at 358 K, since $V_{FB}$ itself depends on temperature.

*Interface traps.* Let $D_{it}$ be the number of traps per area and per electronvolt, taken as constant near the Fermi level. A surface potential $\psi_s$ lowers the trap levels by $q\psi_s$ and fills $D_{it}\psi_s$ more of them, with $\psi_s$ in volts. The added charge is $-C_{it}\psi_s$, with $C_{it}=qD_{it}$. The gate must balance it, so

$$S=\frac{C_{ox}}{C_{ox}+C_s+C_{it}}.$$

A rough density of $5\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ gives $C_{it}=0.008\ \mathrm{\mu F/cm^2}$ and lowers the slope by 0.7 %. This holds for gate changes slow enough for the traps to follow. At flat band the Fermi level here lies only about 0.15 eV above the valence band, where the trap density is often higher than at midgap, so a midgap value can underestimate the effect.

*Incomplete ionization.* Let $f$ be the ionized fraction in the bulk, so that $p_0=fN_A$. For an acceptor level $E_a$ above the valence band, of degeneracy 4, and an effective valence-band density $N_v$, the ionized density at local potential $uV_t$ is

$$N_A^-=\frac{N_A}{1+cfe^{-u}},\qquad c=\frac{4N_A}{N_v}e^{E_a/kT}.$$

At $u=0$ this must equal $fN_A$, so $cf=1/f-1$. Its derivative there is $N_Acf/(1+cf)^2=N_Af(1-f)$. The holes contribute $-fN_A$ to the derivative of $p-N_A^-$, and the total is $-N_Af(2-f)$. The screening density is thus $N_Af(2-f)$, because the occupation of the acceptors responds too. With rough values $E_a=45$ meV and $N_v=3\times10^{19}\ \mathrm{cm^{-3}}$, $f=0.934$ but $f(2-f)=0.996$. The slope rises by about 0.2 %.

*Degeneracy.* For a parabolic band, Fermi-Dirac statistics give $p/N_v=z-z^2/2^{3/2}+\dots$, where $z=e^\eta$ and $\eta$ is the reduced Fermi energy. The screening density is $dp/d\eta$, so its ratio to $p$ is $1-p/(2^{3/2}N_v)$ to first order. The slope rises by less than 0.1 %.

*Polysilicon gate.* A gate with finite screening takes up a voltage $\Delta Q_G/C_p$, so its capacitance $C_p$ is in series with the oxide. For a rough donor density of $5\times10^{19}\ \mathrm{cm^{-3}}$, Fermi-Dirac screening gives $C_p=14.2\ \mathrm{\mu F/cm^2}$. In this local estimate the slope falls by 1.7 %. The estimate assumes no fixed oxide charge, so that the gate and the body reach flat band together. It also ignores that the gate electrons, as waves, nearly vanish at the oxide. This matters because the local screening length is only 0.7 nm. A self-consistent wave solution with six equal valleys of isotropic mass 0.33 electron masses gives $C_p\simeq7\ \mathrm{\mu F/cm^2}$, and the slope then falls by about 3.3 %.

### (j) Quantum exclusion and random dopants

**Question.** Holes are waves that nearly vanish at the oxide, and dopants are discrete. How much do these facts matter here?

**Solution.** Treat the oxide as a hard wall and let $m$ be the hole mass for motion normal to it. A standing wave of wavenumber $K$ has density proportional to $2\sin^2Kx=1-\cos2Kx$. Averaging with the thermal weight $e^{-\lambda^2K^2}$, where $\lambda^2=\hbar^2/(2mkT)$, gives

$$\frac{p(x)}{p_0}=1-\frac{\int_0^\infty\cos(2Kx)\,e^{-\lambda^2K^2}dK}{\int_0^\infty e^{-\lambda^2K^2}dK}=1-e^{-x^2/\lambda^2}.$$

The missing holes correspond to an empty layer of thickness

$$d=\int_0^\infty e^{-x^2/\lambda^2}dx=\frac{\sqrt\pi}{2}\lambda.$$

For a rough mass of 0.28 electron masses, $\lambda=2.29$ nm and $d=2.03$ nm. An empty layer does not screen, so the small added field crosses it unchanged and $\psi_s\simeq E_s(L_D+d)$. The capacitance drops to $0.801\times12.93/14.96=0.692\ \mathrm{\mu F/cm^2}$, and the slope becomes 0.333. Using the smooth profile as a local reduction of screening gives 0.33, about 10 % above the ideal slope. This estimate leaves out the band bending that the missing holes cause even without a gate drive. A self-consistent solution for the waves and the potential, with the same single mass, gives an increase of about 7 % at the bias where the surface field vanishes and about 10 % at the bias where the surface potential vanishes. Without quantum exclusion these two biases would coincide at flat band. Real holes have several masses, so these figures indicate size only: the same pair of increases is about 8 and 12 % for a mass of 0.20 electron masses, and about 5 and 8 % for 0.49.

For the dopants, take the screened potential of one acceptor in the bulk, of magnitude $qe^{-r/L_D}/(4\pi\varepsilon_sr)$. For independent random positions the variances add:

$$\sigma^2=N_A\left(\frac{q}{4\pi\varepsilon_s}\right)^2\int_0^\infty\frac{e^{-2r/L_D}}{r^2}4\pi r^2dr=N_A\left(\frac{q}{4\pi\varepsilon_s}\right)^2 2\pi L_D.$$

This gives $\sigma=11$ mV. About 40 % of this variance comes from acceptors closer than 3.6 nm, where the screened potential exceeds $V_t$ and linear screening fails; only about 2 % of points have such a neighbour. Without that region the spread is about 8.5 mV. Either value is more than the 3 mV response to the 10 mV drive. A cube of side $L_D$ holds 0.22 dopants on average, so a smooth dopant density is a poor local description. The result must be read as a lateral average over a large gate. Since $\sigma$ is not small compared with $V_t$, the averaged response may carry a further nonlinear correction, which is not computed here. Correlations among the holes, which the Poisson-Boltzmann equation omits, are not computed either. They need not be negligible: the distance $q/(4\pi\varepsilon_sV_t)$ at which the bare Coulomb energy of two holes equals $kT$ is 0.37 of $L_D$ here.

### (k) The real device

**Question.** Where does the example stand beside a real transistor?

**Solution.** The oxide thickness and doping are rough typical values for a silicon n-channel transistor of the half-micron generation. With an n-type polysilicon gate, $V_{FB}$ is roughly one volt negative, so normal switching takes place far from flat band. The slope $S$ belongs to a capacitance measurement near flat band. Of the effects sized here for the mean slope, the two largest are quantum exclusion, at roughly 7 to 10 % for the hole mass of 0.28 (about 5 to 12 % for masses from 0.49 down to 0.20), and the rise in operating temperature, at about 6 %. Real channel doping is also non-uniform. Since $C_s\propto\sqrt{N_A}$, a small uniform change of doping gives $\delta S/S=-\tfrac12(1-S)\,\delta N_A/N_A$, so 10 % more doping lowers the slope by about 3.5 % to first order, and by 3.3 % when the full formula for $S$ is used. Fields from the source and drain, absent from this one-dimensional model, require a channel long enough for them to be neglected. The oxide field at the example's drive, relative to flat band and without fixed charge, is 0.007 MV/cm. That is far below the rough breakdown scale of 10 MV/cm, so breakdown and field-driven tunnelling are not a concern at this bias. The numerical output below lists the main values used; it does not include the self-consistent wave solutions or the short-range estimates for dopants and holes.

## Computed results

```
INPUTS (rough typical values)
Temperature: 300 K; thermal voltage: 25.852 mV
Relative permittivity Si, SiO2: 11.7, 3.9
Oxide thickness: 10.0 nm
Acceptor density: 1.00e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Bulk electron density: 1.00e+03 cm^-3
FLAT-BAND RESULTS
Debye length: 12.929 nm
Oxide capacitance: 0.3453 uF/cm2
Semiconductor capacitance: 0.8013 uF/cm2
Slope from formula: 0.30117
Slope from full equation: 0.30117
Flat-band capacitance: 0.2413 uF/cm2
Gate drive: 10.0 mV
Surface potential, linear: 3.0117 mV
Surface potential, second order: 3.0526 mV
Surface potential, full: 3.0529 mV
Oxide drop, linear: 6.9883 mV
DRIVE, LINEAR, FULL (mV); LINEAR ERROR (%)
 -100.0   -30.117   -26.370    14.21
  -50.0   -15.058   -14.078     6.96
  -10.0    -3.012    -2.971     1.36
   10.0     3.012     3.053    -1.35
   50.0    15.058    16.117    -6.57
  100.0    30.117    34.464   -12.61
NEGLECTED EFFECTS: slope, change from ideal slope
Temperature 358 K: 0.3201, +6.28 %
Interface traps: 0.2991, -0.69 %
Incomplete ionization: 0.3016, +0.15 %
Hole degeneracy: 0.3013, +0.04 %
Polysilicon gate: 0.2961, -1.68 %
Quantum exclusion (estimate): 0.3315, +10.09 %
Trap density: 5.0e+10 cm^-2 eV^-1; capacitance: 0.0080 uF/cm2
Acceptor level: 45 meV; valence-band density: 3.0e+19 cm^-3
Ionized fraction: 0.9337; screening density / N_A: 0.9956
Gate donors: 5.0e+19 cm^-3; conduction-band density: 2.8e+19 cm^-3
Gate screening capacitance: 14.16 uF/cm2
Hole mass: 0.28 m0; exclusion length lambda: 2.294 nm; dead layer: 2.033 nm
Random-dopant rms potential (bulk): 11.09 mV
Dopants per cubic Debye length: 0.216
Oxide field at example drive: 0.00699 MV/cm
```
